**Matched first- and second-order hydrogen desorption**

The program compares two isothermal decays of the coverage $\theta$, with loss rates $k_1\theta$ and $k_2\theta^2$, that share the initial coverage $\theta_0$ and the half-time $t_h$. It integrates both rate equations numerically and asserts that their largest gap between the matching points agrees with the Lambert-function result, $0.0439\,\theta_0$ at $0.361\,t_h$. Further assertions cover two other initial coverages with unrelated rate constants, the reversal of sign after $t_h$, and the later extreme of $-0.138\,\theta_0$ at $4.26\,t_h$. For rough Si(100) parameters at 750 K and 0.80 ML, the output gives a half-time of 43.7 s and an early gap of 0.035 ML. The dimer-pairing formula is asserted against explicit Boltzmann sums, and its decay curves against both limiting orders. The output also sizes pairing, temperature drift and H$_2$ readsorption; for the values chosen, incomplete pairing and a falling temperature each bend the first-order curve slightly towards second order, and readsorption is negligible.

## Verification by program

```python
"""Isothermal hydrogen desorption: first order against second order.

Result under test: if d(theta)/dt = -k1*theta and d(theta)/dt = -k2*theta**2
start at the same coverage theta0 and reach theta0/2 at the same time t_half,
their gap between those points is at most about 0.044*theta0.
Symbols: theta = coverage in ML (H atoms per surface Si atom),
x = t/t_half, gap = (first-order minus second-order coverage)/theta0.
The rate equations are integrated numerically and compared with the formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import lambertw

LN2 = np.log(2.0)
KB_EV = const.k / const.e


def integrate_decay(loss_rate, theta0, x_values, time_scale):
    """Return the half-time and theta/theta0 at x = t/t_half, from the ODE."""
    def slope(t, y):
        return [-loss_rate(y[0])]

    def at_half(t, y):
        return y[0] - 0.5 * theta0
    at_half.terminal = True
    options = dict(method="DOP853", rtol=1e-11, atol=1e-13)
    first_run = solve_ivp(slope, (0, 100 * time_scale), [theta0],
                          events=at_half, **options)
    t_half = first_run.t_events[0][0]
    t_end = t_half * max(x_values) * 1.001
    full_run = solve_ivp(slope, (0, t_end), [theta0],
                         dense_output=True, **options)
    return t_half, full_run.sol(np.asarray(x_values) * t_half)[0] / theta0


# Rough typical inputs for hydrogen on Si(100)
temperature = 750.0        # K
prefactor = 1.0e15         # 1/s
barrier = 2.5              # eV
theta_start = 0.80         # ML
pair_energy = 0.25         # eV
lattice_nm = 0.543         # nm

k1 = prefactor * np.exp(-barrier / (KB_EV * temperature))
t_half = LN2 / k1
k2 = 1.0 / (theta_start * t_half)
site_density = 2.0 / (lattice_nm * 1e-7) ** 2   # 1/cm2

# Extremes of the gap from the Lambert-function formula
argument = -np.sqrt(LN2 / 8.0)
y_early = -2.0 * lambertw(argument, 0).real / LN2
y_late = -2.0 * lambertw(argument, -1).real / LN2
x_early, x_late = y_early - 1.0, y_late - 1.0
gap_early = 1.0 / (LN2 * y_early ** 2) - 1.0 / y_early
gap_late = 1.0 / (LN2 * y_late ** 2) - 1.0 / y_late

# Test the matching and the early maximum by direct integration
x_fine = np.linspace(0.0, 1.0, 4001)
t_first, u_first = integrate_decay(lambda c: k1 * c, theta_start,
                                   x_fine, t_half)
t_second, u_second = integrate_decay(lambda c: k2 * c * c, theta_start,
                                     x_fine, t_half)
assert abs(t_first / t_half - 1) < 1e-7
assert abs(t_second / t_half - 1) < 1e-7
gap_numeric = u_first - u_second
i_max = np.argmax(gap_numeric)
assert abs(gap_numeric[i_max] - gap_early) < 1e-6
assert abs(x_fine[i_max] - x_early) < 1e-3
assert np.all(gap_numeric[1:-1] > 0)
assert abs(gap_early - 0.044) < 0.0005

# Test universality with other coverages and unrelated rate constants
for start, rate_a, rate_b in ((0.1, 3.0, 0.7), (1.0, 0.02, 5.0)):
    _, ua = integrate_decay(lambda c: rate_a * c, start, x_fine, 1 / rate_a)
    _, ub = integrate_decay(lambda c: rate_b * c * c, start, x_fine,
                            1 / (rate_b * start))
    assert abs(np.max(ua - ub) - gap_early) < 1e-6

# Test the behaviour past half coverage and the number of extremes
x_long = np.linspace(0.0, 12.0, 1201)
_, v_first = integrate_decay(lambda c: k1 * c, theta_start, x_long, t_half)
_, v_second = integrate_decay(lambda c: k2 * c * c, theta_start,
                              x_long, t_half)
gap_long = v_first - v_second
assert np.all(gap_long[x_long > 1.005] < 0)
assert abs(np.min(gap_long) - gap_late) < 1e-5
assert abs(x_long[np.argmin(gap_long)] - x_late) < 0.02
assert np.count_nonzero(np.diff(np.sign(np.diff(gap_long)))) == 2
assert abs(gap_late) > 3 * gap_early


# Neglected effect: pairing on dimers, in a model that assumes desorption
# only from doubly occupied dimers and pairing equilibrium throughout
def double_fraction(theta, boltzmann):
    """Fraction of dimers holding two H atoms at pairing equilibrium."""
    product = theta * (1.0 - theta)
    single = 4 * product / (1 + np.sqrt(1 + 4 * (boltzmann - 1) * product))
    return theta - 0.5 * single


pair_factor = np.exp(pair_energy / (KB_EV * temperature))
for activity in (0.02, 0.2, 2.0):
    weights = np.array([1.0, activity, activity,
                        pair_factor * activity ** 2])
    probability = weights / weights.sum()
    mean_theta = probability @ np.array([0.0, 0.5, 0.5, 1.0])
    assert abs(double_fraction(mean_theta, pair_factor)
               - probability[3]) < 1e-12


def pairing_curve(boltzmann, x_values):
    return integrate_decay(lambda c: k1 * double_fraction(c, boltzmann),
                           theta_start, x_values, t_half)


_, no_pairing = pairing_curve(1.0, x_fine)
_, strong_pairing = pairing_curve(1e10, x_fine)
assert np.max(abs(no_pairing - u_second)) < 1e-7
assert np.max(abs(strong_pairing - u_first)) < 1e-4
t_pair, u_pair = pairing_curve(pair_factor, x_fine)
pair_gap = np.max(u_first - u_pair)
_, pair_tail = pairing_curve(pair_factor, [0.0, x_late])
pair_late = pair_tail[1] - 2.0 ** (-x_late)
assert 0 < pair_gap < gap_early
assert 0 < pair_late < abs(gap_late)


# Neglected effect: temperature falling linearly during the anneal
def drift_curve(fall_per_half_life, x_values):
    grid = np.linspace(0.0, max(1.0, max(x_values)), 8001)
    temp = temperature - fall_per_half_life * grid
    relative_rate = np.exp(-barrier / KB_EV * (1 / temp - 1 / temperature))
    exposure = cumulative_trapezoid(relative_rate, grid, initial=0.0)
    at_one = np.interp(1.0, grid, exposure)
    return 2.0 ** (-np.interp(x_values, grid, exposure) / at_one)


def drift_gap(fall):
    return np.max(u_first - drift_curve(fall, x_fine))


sensitivity = barrier / (KB_EV * temperature ** 2)   # fractional, per K
small_estimate = np.max(0.5 * LN2 * sensitivity * 2.0 ** (-x_fine)
                        * x_fine * (1 - x_fine))
gap_one_kelvin = drift_gap(1.0)
assert abs(gap_one_kelvin / small_estimate - 1) < 0.1
mimic_fall = brentq(lambda f: drift_gap(f) - gap_early, 1.0, 60.0)
drift_late = drift_curve(1.0, [0.0, x_late])[1] - 2.0 ** (-x_late)
assert 0 < drift_late < abs(gap_late)

# Neglected effect: readsorption of background H2
pressure_torr, gas_temperature, sticking = 1e-9, 300.0, 1e-4
mass_h2 = 2 * (const.m_p + const.m_e)
flux = (pressure_torr * const.torr
        / np.sqrt(2 * np.pi * mass_h2 * const.k * gas_temperature)) * 1e-4
regained = 2 * sticking * flux * t_half / site_density
assert regained < 0.01 * gap_early * theta_start

print("INPUTS (rough typical values)")
print(f"temperature = {temperature:.0f} K")
print(f"prefactor = {prefactor:.1e} 1/s")
print(f"barrier = {barrier:.2f} eV")
print(f"initial coverage = {theta_start:.2f} ML")
print(f"lattice constant = {lattice_nm:.3f} nm")
print(f"surface Si density = {site_density:.3e} 1/cm2")
print("MATCHING")
print(f"kB*T = {KB_EV * temperature:.5f} eV")
print(f"k1 = {k1:.5f} 1/s")
print(f"half-time = {t_half:.2f} s")
print(f"k2 = {k2:.5f} 1/(ML s)")
print(f"k2 converted = {k2 / site_density:.3e} cm2/s")
print(f"initial slope ratio, second/first = "
      f"{k2 * theta_start / k1:.4f}")
print(f"half-coverage slope ratio, second/first = "
      f"{k2 * 0.5 * theta_start / k1:.4f}")
print("EXTREMES")
print(f"ln2 = {LN2:.5f}; ln(ln2) = {np.log(LN2):.5f}")
print(f"g(1) = {LN2 + np.log(LN2):.5f}")
print(f"Lambert argument = {argument:.5f}")
print(f"W principal = {lambertw(argument, 0).real:.5f}")
print(f"W lower = {lambertw(argument, -1).real:.5f}")
print(f"early extreme: x = {x_early:.4f}, t = {x_early * t_half:.2f} s")
print(f"early gap = {gap_early:.5f} of initial coverage")
print(f"early gap = {gap_early * theta_start:.4f} ML")
print(f"late extreme: x = {x_late:.4f}, t = {x_late * t_half:.1f} s")
print(f"late gap = {gap_late:.5f} of initial coverage")
print(f"late gap = {gap_late * theta_start:.4f} ML")
print("TABLE: x, t (s), first (ML), second (ML), gap (ML)")
x_table = [0.0, 0.25, x_early, 0.5, 0.75, 1.0, 2.0, 3.0, x_late]
_, table_first = integrate_decay(lambda c: k1 * c, theta_start,
                                 x_table, t_half)
_, table_second = integrate_decay(lambda c: k2 * c * c, theta_start,
                                  x_table, t_half)
for x, a, b in zip(x_table, table_first, table_second):
    difference = round(theta_start * (a - b), 4) + 0.0
    print(f"{x:.3f} {x * t_half:7.2f} {theta_start * a:.4f} "
          f"{theta_start * b:.4f} {difference:.4f}")
print("NEGLECTED EFFECTS (gaps as fraction of initial coverage)")
print(f"pairing energy = {pair_energy:.2f} eV; factor = {pair_factor:.1f}")
print(f"half-time with pairing = {t_pair:.2f} s")
print(f"pairing: early gap = {pair_gap:.4f}")
print(f"pairing: shift at late extreme = {pair_late:.4f}")
print(f"rate change per kelvin = {100 * sensitivity:.2f} %")
print(f"1 K fall per half-life: early gap = {gap_one_kelvin:.4f}")
print(f"1 K fall per half-life: late shift = {drift_late:.4f}")
print(f"fall giving whole early gap = {mimic_fall:.1f} K per half-life")
print(f"H2: {pressure_torr:.0e} Torr, {gas_temperature:.0f} K, "
      f"sticking {sticking:.0e}")
print(f"H2 flux = {flux:.2e} 1/(cm2 s)")
print(f"readsorbed in one half-time = {regained:.1e} ML")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical values)
temperature = 750 K
prefactor = 1.0e+15 1/s
barrier = 2.50 eV
initial coverage = 0.80 ML
lattice constant = 0.543 nm
surface Si density = 6.783e+14 1/cm2
MATCHING
kB*T = 0.06463 eV
k1 = 0.01588 1/s
half-time = 43.66 s
k2 = 0.02863 1/(ML s)
k2 converted = 4.221e-17 cm2/s
initial slope ratio, second/first = 1.4427
half-coverage slope ratio, second/first = 0.7213
EXTREMES
ln2 = 0.69315; ln(ln2) = -0.36651
g(1) = 0.32663
Lambert argument = -0.29435
W principal = -0.47182
W lower = -1.82402
early extreme: x = 0.3614, t = 15.78 s
early gap = 0.04387 of initial coverage
early gap = 0.0351 ML
late extreme: x = 4.2630, t = 186.1 s
late gap = -0.13792 of initial coverage
late gap = -0.1103 ML
TABLE: x, t (s), first (ML), second (ML), gap (ML)
0.000    0.00 0.8000 0.8000 0.0000
0.250   10.92 0.6727 0.6400 0.0327
0.361   15.78 0.6227 0.5876 0.0351
0.500   21.83 0.5657 0.5333 0.0324
0.750   32.75 0.4757 0.4571 0.0185
1.000   43.66 0.4000 0.4000 0.0000
2.000   87.32 0.2000 0.2667 -0.0667
3.000  130.98 0.1000 0.2000 -0.1000
4.263  186.12 0.0417 0.1520 -0.1103
NEGLECTED EFFECTS (gaps as fraction of initial coverage)
pairing energy = 0.25 eV; factor = 47.9
half-time with pairing = 49.08 s
pairing: early gap = 0.0065
pairing: shift at late extreme = 0.0291
rate change per kelvin = 5.16 %
1 K fall per half-life: early gap = 0.0033
1 K fall per half-life: late shift = 0.0138
fall giving whole early gap = 13.5 K per half-life
H2: 1e-09 Torr, 300 K, sticking 1e-04
H2 flux = 1.43e+12 1/(cm2 s)
readsorbed in one half-time = 1.8e-05 ML
done: every assertion held
```
